# Linear Spin-Orbit Hamiltonian of a Zone-Centre Kramers Pair in mm2 Hafnia: a numerical check

```python
"""
Result under test: for a Kramers pair at the zone centre of an mm2 crystal
(polar axis z, mirror normals x and y, time reversal present), the whole
linear-in-k Hamiltonian is  H1 = alpha*kx*sigma_y + beta*ky*sigma_x.
alpha, beta : real coefficients (eV nm);  k : wavevector (1/nm)
sigma       : Pauli matrices of the pseudospin whose x and y axes are fixed
              by the mirror matrices D(Mx) = -i sigma_x, D(My) = -i sigma_y.
The independent test diagonalizes a plane-wave crystal with Pca2_1 symmetry.
Its atom positions are schematic and its spin-orbit strength is enlarged, so
it tests structure and not the magnitudes of real hafnia.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize, minimize_scalar

one = np.eye(2, dtype=complex)
sx = np.array([[0, 1], [1, 0]], dtype=complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1.0, -1.0]).astype(complex)
pauli = [sx, sy, sz]
hbar2_over_m = const.hbar**2 / const.m_e / const.e * 1e18   # eV nm^2

# ---------- count of invariants among the 12 terms k_i * {1, sigma_j} ----------


def action(k_signs, spin_matrix, antiunitary=False):
    """Matrix by which a symmetry acts on the 12 real coefficients."""
    basis = [one] + pauli
    result = np.zeros((12, 12))
    for i in range(3):
        for j in range(4):
            inner = basis[j].conj() if antiunitary else basis[j]
            image = spin_matrix @ inner @ spin_matrix.conj().T
            for m in range(4):
                weight = np.trace(basis[m] @ image).real / 2
                result[4 * i + m, 4 * i + j] = k_signs[i] * weight
    return result


def invariant_space(actions):
    stacked = np.vstack([a - np.eye(12) for a in actions])
    _, singular, vh = np.linalg.svd(stacked)
    return vh[singular < 1e-10]


act_mx = action((-1, 1, 1), -1j * sx)
act_my = action((1, -1, 1), -1j * sy)
act_c2 = action((-1, -1, 1), -1j * sz)
act_t = action((-1, -1, -1), -1j * sy, antiunitary=True)
space_t = invariant_space([act_t])
space_mirrors = invariant_space([act_mx, act_my])
space_t_mx = invariant_space([act_t, act_mx])
space_full = invariant_space([act_t, act_mx, act_my])
space_c2 = invariant_space([act_t, act_c2])
assert len(space_t) == 9 and len(space_t_mx) == 4
assert len(space_mirrors) == 3 and len(space_c2) == 5
assert len(space_full) == 2
used = np.where(np.abs(space_full).max(axis=0) > 1e-10)[0]
names = ["k" + a + "*" + b for a in "xyz"
         for b in ("1", "sigma_x", "sigma_y", "sigma_z")]
survivors = [names[u] for u in used]
assert set(survivors) == {"kx*sigma_y", "ky*sigma_x"}

# ---------- plane-wave crystal with Pca2_1 symmetry ----------
cell = np.array([0.52, 0.50, 0.51])                          # nm
integers = np.array(list(itertools.product(range(-2, 3), repeat=3)))
waves = 2 * np.pi * integers / cell
n_waves = len(integers)
lookup = {tuple(g): i for i, g in enumerate(integers)}
difference = integers[:, None, :] - integers[None, :, :]
difference_sq = ((2 * np.pi * difference / cell)**2).sum(axis=2)
operations = [((1, 1, 1), (0, 0, 0)), ((-1, -1, 1), (0, 0, 0.5)),
              ((1, -1, 1), (0.5, 0, 0)), ((-1, 1, 1), (0.5, 0, 0.5))]
sites = [(-1.0, 0.05, (0.03, 0.27, 0.02)),      # eV, nm, cell fractions
         (-0.5, 0.04, (0.36, 0.07, 0.13)),
         (-0.5, 0.04, (0.23, 0.54, 0.27))]
so_strength = 5e-4                                            # nm^2


def potential(site_list, ops):
    total = np.zeros((n_waves, n_waves), dtype=complex)
    for depth, width, position in site_list:
        shape = depth * np.exp(-difference_sq * width**2 / 2)
        for signs, shift in ops:
            place = np.array(signs) * np.array(position) + np.array(shift)
            total += shape * np.exp(-2j * np.pi * (difference @ place))
    return total


def hamiltonian(k, v, strength):
    """Kinetic energy + V + strength * sigma.(grad V x p/hbar)."""
    q = waves + np.asarray(k, dtype=float)
    h = np.kron(np.diag(hbar2_over_m * (q**2).sum(axis=1) / 2) + v, one)
    cross = np.cross(q[:, None, :], q[None, :, :])
    for i in range(3):
        h = h + np.kron(1j * strength * v * cross[:, :, i], pauli[i])
    return h


def symmetry_matrix(signs, shift, spin_matrix):
    m = np.zeros((n_waves, n_waves), dtype=complex)
    for column, g in enumerate(integers):
        image = g * np.array(signs)
        m[lookup[tuple(image)], column] = np.exp(-2j * np.pi * (image @ shift))
    return np.kron(m, spin_matrix)


def time_reverse(state):
    c = state.reshape(n_waves, 2)[::-1].conj()     # reversed order is G -> -G
    return (c @ (-1j * sy).T).reshape(-1)


mirror_x = symmetry_matrix((-1, 1, 1), np.array([0.5, 0, 0.5]), -1j * sx)
mirror_y = symmetry_matrix((1, -1, 1), np.array([0.5, 0, 0]), -1j * sy)


def components(w):
    return np.array([np.trace(w @ s).real / 2 for s in pauli])


def analyse_pairs(v, strength, count):
    """Energies, linear coefficients A[i,j], spin factors, largest scalar."""
    energies, states = np.linalg.eigh(hamiltonian((0, 0, 0), v, strength))
    velocity = [(hamiltonian(e, v, strength) - hamiltonian(-e, v, strength)) / 2
                for e in np.eye(3)]
    coefficients, spins, scalar = [], [], 0.0
    for p in range(count):
        psi = states[:, 2 * p]
        pair = np.column_stack([psi, time_reverse(psi)])

        def project(operator):
            return pair.conj().T @ operator @ pair
        axis_x = components(1j * project(mirror_x))
        axis_y = components(1j * project(mirror_y))
        axes = np.array([axis_x, axis_y, np.cross(axis_x, axis_y)])
        assert np.allclose(axes @ axes.T, np.eye(3), atol=1e-7)
        blocks = [project(w) for w in velocity]
        scalar = max(scalar, max(abs(np.trace(b)) / 2 for b in blocks))
        coefficients.append([axes @ components(b) for b in blocks])
        spins.append([axes @ components(project(np.kron(np.eye(n_waves), s)))
                      for s in pauli])
    return energies, np.array(coefficients), np.array(spins), scalar


n_pairs = 12
v_polar = potential(sites, operations)
h_gamma = hamiltonian((0, 0, 0), v_polar, so_strength)
for m in (mirror_x, mirror_y):
    assert np.abs(m @ h_gamma - h_gamma @ m).max() < 1e-9
    assert np.abs(m @ m + np.eye(2 * n_waves)).max() < 1e-12
assert np.abs(mirror_x @ mirror_y + mirror_y @ mirror_x).max() < 1e-12

levels, A, S, scalar_term = analyse_pairs(v_polar, so_strength, n_pairs)
allowed = np.zeros((3, 3), dtype=bool)
allowed[0, 1] = allowed[1, 0] = True
forbidden_max = np.abs(A[:, ~allowed]).max()
assert forbidden_max < 1e-7 and scalar_term < 1e-7
assert np.abs(S[:, ~np.eye(3, dtype=bool)]).max() < 1e-7
alphas, betas = A[:, 0, 1], A[:, 1, 0]
assert np.abs(alphas).max() > 1e-4 and np.abs(betas).max() > 1e-4
ratios = betas / alphas
assert np.ptp(ratios) > 1e-2          # no symmetry-fixed ratio between the two

# energy differences at a small general k, including a kz component
k_small = 3e-5
direction = np.array([np.cos(np.pi / 6), np.sin(np.pi / 6), 0.5])
e_k = np.linalg.eigvalsh(hamiltonian(k_small * direction, v_polar, so_strength))
slope_direct = (e_k[1:2 * n_pairs:2] - e_k[0:2 * n_pairs:2]) / k_small
slope_formula = 2 * np.hypot(alphas * direction[0], betas * direction[1])
# absolute tolerance: eigenvalue rounding divided by the small k
assert np.allclose(slope_direct, slope_formula, rtol=2e-3, atol=2e-7)


def largest_kz_splitting(v):
    e = np.linalg.eigvalsh(hamiltonian((0, 0, 1.0), v, so_strength))
    return (e[1:2 * n_pairs:2] - e[0:2 * n_pairs:2]).max()


v_no_mirror = v_polar + potential([(-0.5, 0.04, (0.11, 0.33, 0.41))],
                                  operations[:2])
kz_split_mm2 = largest_kz_splitting(v_polar)
kz_split_2 = largest_kz_splitting(v_no_mirror)
assert kz_split_mm2 < 1e-9 and kz_split_2 > 1e-4

# inverted crystal, centrosymmetric crystal, and no spin-orbit coupling
A_inverted = analyse_pairs(v_polar.conj(), so_strength, n_pairs)[1]
assert np.allclose(A_inverted, -A, atol=1e-7)
v_even, v_odd = v_polar.real, 1j * v_polar.imag
A_even = analyse_pairs(v_even, so_strength, n_pairs)[1]
A_no_so = analyse_pairs(v_polar, 0.0, n_pairs)[1]
assert np.abs(A_even).max() < 1e-7 and np.abs(A_no_so).max() < 1e-7
A_1 = analyse_pairs(v_even + 0.01 * v_odd, so_strength, 1)[1][0]
A_2 = analyse_pairs(v_even + 0.02 * v_odd, so_strength, 1)[1][0]
growth = np.array([A_2[0, 1] / A_1[0, 1], A_2[1, 0] / A_1[1, 0]])
assert np.allclose(growth, 2, rtol=1e-2)
chosen = int(np.argmax(np.minimum(np.abs(alphas), np.abs(betas))))

# ---------- worked example: round parameters, rough hafnia regime ----------
alpha, beta = 0.060, 0.050                    # eV nm
mass_x, mass_y, mass_z = 0.8, 1.0, 1.0        # electron masses
temperature, k_ref, angle = 300.0, 0.5, np.pi / 6


def linear_h(kx, ky, a=alpha, b=beta):
    return a * kx * sy + b * ky * sx


def splitting(kx, ky):
    e = np.linalg.eigvalsh(linear_h(kx, ky))
    return e[1] - e[0]


def lower_branch(k):
    kinetic = hbar2_over_m * (k[0]**2 / mass_x + k[1]**2 / mass_y) / 2
    return kinetic + np.linalg.eigvalsh(linear_h(k[0], k[1]))[0]


def upper_pseudospin(phi, a=alpha, b=beta):
    state = np.linalg.eigh(linear_h(np.cos(phi), np.sin(phi), a, b))[1][:, 1]
    return np.array([(state.conj() @ s @ state).real for s in pauli])


def winding(a, b):
    vectors = [upper_pseudospin(p, a, b) for p in np.linspace(0, 2*np.pi, 181)]
    z = np.array([u[0] + 1j * u[1] for u in vectors])
    return np.angle(z[1:] / z[:-1]).sum() / (2 * np.pi)


split_x, split_y = splitting(k_ref, 0), splitting(0, k_ref)
split_angle = splitting(k_ref * np.cos(angle), k_ref * np.sin(angle))
assert np.isclose(split_angle, 2 * k_ref * np.hypot(alpha * np.cos(angle),
                                                  beta * np.sin(angle)))
spin_ref = upper_pseudospin(angle)
expected = np.array([beta * np.sin(angle), alpha * np.cos(angle), 0])
assert np.allclose(spin_ref, expected / np.linalg.norm(expected))
spin_angle = np.degrees(np.arctan2(spin_ref[1], spin_ref[0]))
wind_same, wind_opposite = winding(alpha, beta), winding(alpha, -beta)
assert np.isclose(wind_same, -1) and np.isclose(wind_opposite, 1)
rashba, dresselhaus = (alpha - beta) / 2, (alpha + beta) / 2
rebuilt = rashba * (0.3 * sy - 0.7 * sx) + dresselhaus * (0.3 * sy + 0.7 * sx)
assert np.allclose(rebuilt, linear_h(0.3, 0.7))

k_min = mass_x * alpha / hbar2_over_m
k_saddle = mass_y * beta / hbar2_over_m
depth_min = mass_x * alpha**2 / (2 * hbar2_over_m)
depth_saddle = mass_y * beta**2 / (2 * hbar2_over_m)
found = minimize(lower_branch, [0.3, 0.2], method="Nelder-Mead",
                 options={"xatol": 1e-8, "fatol": 1e-14, "maxiter": 2000})
assert np.isclose(found.fun, -depth_min, rtol=1e-6)
assert np.isclose(abs(found.x[0]), k_min, rtol=1e-4) and abs(found.x[1]) < 1e-3
on_y = minimize_scalar(lambda q: lower_branch((0, q)), bounds=(0.1, 2),
                       method="bounded", options={"xatol": 1e-9})
assert np.isclose(on_y.fun, -depth_saddle, rtol=1e-6)
assert np.isclose(on_y.x, k_saddle, rtol=1e-4)
assert lower_branch((0.02, k_saddle)) < lower_branch((0, k_saddle))
assert lower_branch((0, k_saddle + 0.02)) > lower_branch((0, k_saddle))

# order-of-magnitude sizes of effects left out
thermal = const.k * temperature / const.e
k_thermal = np.sqrt(2 * mass_x * thermal / hbar2_over_m)
mobility = 10.0                                # cm^2/Vs
lifetime = mass_x * const.m_e * mobility * 1e-4 / const.e
broadening = const.hbar / lifetime / const.e
neighbour_gap = 0.2                            # eV
mixing_min = hbar2_over_m * k_min**2 / (2 * mass_x) / neighbour_gap
mixing_thermal = thermal / neighbour_gap
cubic_min = (k_min * cell[0])**2 / 6
cubic_thermal = (k_thermal * cell[0])**2 / 6
density = 1e18                                 # cm^-3
dos_mass = (mass_x * mass_y * mass_z)**(1 / 3) * const.m_e
band_density = 2 * (2 * np.pi * dos_mass * const.k * temperature
                    / const.h**2)**1.5 * 1e-6
field, permittivity, polarization = 1.0, 30.0, 20.0   # MV/cm, -, uC/cm^2
# 20 uC/cm^2 is typical of a polycrystalline film; one domain has about 50
induced = const.epsilon_0 * (permittivity - 1) * field * 1e8 * 100

print("SYMMETRY COUNT (12 candidate terms)")
print("left by time reversal alone:", len(space_t))
print("left by both mirrors without time reversal:", len(space_mirrors))
print("left by time reversal and Mx:", len(space_t_mx))
print("left by time reversal, Mx and My:", len(space_full), survivors)
print("left by time reversal and twofold axis only:", len(space_c2))
print("PLANE-WAVE Pca2_1 TEST CRYSTAL")
print("cell edges (nm):", cell, " plane waves:", n_waves)
print(f"spin-orbit strength: {so_strength:.1e} nm^2; pairs tested: {n_pairs}")
print(f"largest forbidden coefficient: {forbidden_max:.1e} eV nm")
print(f"pair shown, counted from lowest: {chosen + 1}")
print(f"its alpha: {alphas[chosen]:.6f} eV nm")
print(f"its beta: {betas[chosen]:.6f} eV nm")
print("its spin factors s_x, s_y, s_z:", np.round(np.diag(S[chosen]), 4))
print(f"splitting/k from energies: {slope_direct[chosen]:.6f} eV nm")
print(f"splitting/k from alpha, beta: {slope_formula[chosen]:.6f} eV nm")
print(f"beta/alpha over the pairs: {ratios.min():.3f} to {ratios.max():.3f}")
print(f"largest splitting at kz = 1/nm, mm2: {kz_split_mm2:.1e} eV")
print(f"same with mirrors removed: {kz_split_2:.3e} eV")
print(f"largest coefficient, centrosymmetric: {np.abs(A_even).max():.1e} eV nm")
print(f"largest coefficient, no spin-orbit: {np.abs(A_no_so).max():.1e} eV nm")
print("growth of alpha, beta when small odd potential doubles:", np.round(growth, 4))
print("WORKED EXAMPLE (round parameters)")
print(f"alpha, beta: {alpha:.3f}, {beta:.3f} eV nm")
print(f"masses x, y, z: {mass_x}, {mass_y}, {mass_z} m_e")
print(f"hbar^2/m_e: {hbar2_over_m:.5f} eV nm^2")
print(f"Rashba, Dresselhaus parts: {rashba:.3f}, {dresselhaus:.3f} eV nm")
print(f"reference k: {k_ref} 1/nm; angle from x: {np.degrees(angle):.0f} deg")
print(f"splitting along x: {split_x * 1e3:.2f} meV")
print(f"splitting along y: {split_y * 1e3:.2f} meV")
print(f"splitting at the angle: {split_angle * 1e3:.2f} meV")
print(f"upper pseudospin angle from x: {spin_angle:.2f} deg")
print(f"winding, equal signs: {wind_same:.0f}; opposite: {wind_opposite:.0f}")
print(f"minimum on x: k = {k_min:.4f} 1/nm, depth {depth_min * 1e3:.2f} meV")
print(f"saddle on y: k = {k_saddle:.4f} 1/nm, depth {depth_saddle*1e3:.2f} meV")
print("EFFECTS LEFT OUT (rough sizes)")
print(f"thermal energy at {temperature:.0f} K: {thermal * 1e3:.2f} meV")
print(f"thermal wavevector along x: {k_thermal:.3f} 1/nm")
print(f"assumed mobility: {mobility:.0f} cm2/Vs; lifetime {lifetime*1e15:.2f} fs")
print(f"collision broadening: {broadening * 1e3:.0f} meV")
print(f"(k a)^2/6 at minimum, thermal k: {cubic_min:.3f}, {cubic_thermal:.3f}")
print(f"assumed gap to neighbouring pair: {neighbour_gap} eV")
print(f"mixing at minimum, thermal k: {mixing_min:.3f}, {mixing_thermal:.3f}")
print(f"carrier density: {density:.0e} cm^-3; band: {band_density:.2e} cm^-3")
print(f"density ratio (degeneracy): {density / band_density:.3f}")
print(f"field: {field} MV/cm; relative permittivity: {permittivity:.0f}")
print(f"assumed film, induced polarization: {polarization}, {induced:.2f} uC/cm2")
print(f"relative change of film polarization: {induced / polarization:.3f}")
print("every check passed")
```

Output:

```
SYMMETRY COUNT (12 candidate terms)
left by time reversal alone: 9
left by both mirrors without time reversal: 3
left by time reversal and Mx: 4
left by time reversal, Mx and My: 2 ['kx*sigma_y', 'ky*sigma_x']
left by time reversal and twofold axis only: 5
PLANE-WAVE Pca2_1 TEST CRYSTAL
cell edges (nm): [0.52 0.5  0.51]  plane waves: 125
spin-orbit strength: 5.0e-04 nm^2; pairs tested: 12
largest forbidden coefficient: 5.7e-15 eV nm
pair shown, counted from lowest: 7
its alpha: 0.005513 eV nm
its beta: 0.020797 eV nm
its spin factors s_x, s_y, s_z: [-0.8187  0.8478 -0.9558]
splitting/k from energies: 0.022884 eV nm
splitting/k from alpha, beta: 0.022884 eV nm
beta/alpha over the pairs: -4.793 to 36.473
largest splitting at kz = 1/nm, mm2: 1.4e-13 eV
same with mirrors removed: 6.108e-02 eV
largest coefficient, centrosymmetric: 3.6e-14 eV nm
largest coefficient, no spin-orbit: 6.1e-15 eV nm
growth of alpha, beta when small odd potential doubles: [1.9998 2.0001]
WORKED EXAMPLE (round parameters)
alpha, beta: 0.060, 0.050 eV nm
masses x, y, z: 0.8, 1.0, 1.0 m_e
hbar^2/m_e: 0.07620 eV nm^2
Rashba, Dresselhaus parts: 0.005, 0.055 eV nm
reference k: 0.5 1/nm; angle from x: 30 deg
splitting along x: 60.00 meV
splitting along y: 50.00 meV
splitting at the angle: 57.66 meV
upper pseudospin angle from x: 64.31 deg
winding, equal signs: -1; opposite: 1
minimum on x: k = 0.6299 1/nm, depth 18.90 meV
saddle on y: k = 0.6562 1/nm, depth 16.40 meV
EFFECTS LEFT OUT (rough sizes)
thermal energy at 300 K: 25.85 meV
thermal wavevector along x: 0.737 1/nm
assumed mobility: 10 cm2/Vs; lifetime 4.55 fs
collision broadening: 145 meV
(k a)^2/6 at minimum, thermal k: 0.018, 0.024
assumed gap to neighbouring pair: 0.2 eV
mixing at minimum, thermal k: 0.094, 0.129
carrier density: 1e+18 cm^-3; band: 2.24e+19 cm^-3
density ratio (degeneracy): 0.045
field: 1.0 MV/cm; relative permittivity: 30
assumed film, induced polarization: 20.0, 2.57 uC/cm2
relative change of film polarization: 0.128
every check passed
```
